# Kramers Symmetry of Two-Electron Integrals and the Classes Needed for MP2

Q: You label spinors in pairs, $p$ and $\bar p$. Is the bar more than a replacement for spin up and spin down?

A: It is defined by time reversal, so it survives when spin is not a good quantum number. For a four-component spinor let

$$K=UK_0,\qquad U=1\otimes(-i\sigma_y),\qquad -i\sigma_y=\begin{pmatrix}0&-1\\1&0\end{pmatrix},$$

where $K_0$ is complex conjugation. The partner is $\phi_{\bar p}=K\phi_p$. Since $U$ is real and $U^2=-1$, we have $K^2=UU^*=-1$, so

$$K\phi_p=\phi_{\bar p},\qquad K\phi_{\bar p}=-\phi_p .$$

This minus sign appears below whenever a barred spinor is reversed.

Q: Any spinor can be given such a partner. Why should the partner be a solution of the same mean-field equation?

A: That needs an assumption: a closed-shell Dirac–Hartree–Fock reference, without magnetic field, in which both members of each pair are occupied or both are empty. The occupied projector $\sum_i(\phi_i\phi_i^\dagger+\phi_{\bar i}\phi_{\bar i}^\dagger)$ then commutes with $K$, because $K$ exchanges the two terms, and so does the Fock operator $F$ built from it. From $F\phi_p=\varepsilon_p\phi_p$ with real $\varepsilon_p$ follows $FK\phi_p=KF\phi_p=\varepsilon_pK\phi_p$. Both partners have the energy $\varepsilon_p$.

In a magnetic field, or for an open-shell determinant that breaks time reversal, this argument fails. The integral relations derived next would still hold for $\phi_p$ and $K\phi_p$, but the common pair energy would be lost.

Q: Then show me the integral relations. An antiunitary operator acting on both electrons should give one relation, and I do not see how it gives several.

A: For the Coulomb interaction the relation holds at each point in space, before integration, so each electron can be treated separately. Write

$$(pq|rs)=\iint \Omega_{pq}(1)\,\frac{1}{r_{12}}\,\Omega_{rs}(2)\,d1\,d2,\qquad \Omega_{pq}=\phi_p^\dagger\phi_q .$$

For any two spinors, $U^\dagger U=1$ gives

$$(K\phi)^\dagger(K\chi)=(U\phi^*)^\dagger(U\chi^*)=\phi^TU^\dagger U\chi^*=(\phi^\dagger\chi)^* .$$

With $\phi=\phi_p$ and $\chi=\phi_q$ this is

$$\Omega_{\bar p\bar q}=\Omega_{pq}^*=\Omega_{qp}.$$

With $\phi=\phi_{\bar p}$ and $\chi=\phi_q$ the left side is $(-\phi_p)^\dagger\phi_{\bar q}$, hence

$$-\Omega_{p\bar q}=\Omega_{\bar pq}^*=\Omega_{q\bar p},\qquad\text{or}\qquad \Omega_{p\bar q}=-\Omega_{q\bar p}.$$

Complex conjugation gives $\Omega_{\bar pq}=-\Omega_{\bar qp}$. Setting $q=p$ gives $\Omega_{p\bar p}=0$: partners are orthogonal at every point, not merely after integration.

Inserted for electron 1, these relations read

$$(\bar p\bar q|rs)=(qp|rs),\qquad (p\bar q|rs)=-(q\bar p|rs),\qquad (\bar pq|rs)=-(\bar qp|rs).$$

The second cloud may carry any bars. The same relations hold for electron 2. Exchange of the particle labels and complex conjugation add

$$(pq|rs)=(rs|pq),\qquad (pq|rs)^*=(qp|sr).$$

Q: Does this one-electron reversal survive when the electrons also interact magnetically?

A: Its sign changes. The Gaunt interaction replaces the product of charge clouds by $-\mathbf j_{pq}(1)\cdot\mathbf j_{rs}(2)/r_{12}$, with $\mathbf j_{pq}=\phi_p^\dagger\boldsymbol\alpha\phi_q$ and $\alpha_k=\sigma_x\otimes\sigma_k$. From $\sigma_y\sigma_k\sigma_y=-\sigma_k^*$ we get $U^\dagger\alpha_kU=-\alpha_k^*$, so

$$(K\phi)^\dagger\alpha_k(K\chi)=\phi^TU^\dagger\alpha_kU\chi^*=-(\phi^\dagger\alpha_k\chi)^* .$$

The two substitutions used for the charge now give

$$\mathbf j_{\bar p\bar q}=-\mathbf j_{qp},\qquad \mathbf j_{p\bar q}=+\mathbf j_{q\bar p}.$$

A current reverses with time and a charge does not. For the sum of Coulomb and Gaunt terms, reversal of one electron is therefore no longer a relation of the total integral. Reversal of both electrons still is, since the two minus signs cancel. If $P,Q,R,S$ are spinors with or without bars,

$$(KP\;KQ|KR\;KS)=(PQ|RS)^* .$$

Replacing $K\phi_{\bar p}$ by $-\phi_p$ shows that flipping all four bars conjugates the integral and multiplies it by $(-1)^m$, where $m$ is the number of bars before the flip.

Q: Four indices with or without a bar make 16 patterns. How many are independent?

A: First fix the meaning. I put two patterns in one class when their complete lists of integrals agree up to relabelling of indices, sign and complex conjugation. Let all four indices run over all pairs and take the Coulomb interaction.

One-electron reversal makes $pq$ and $\bar p\bar q$ equivalent clouds; call this type 0. The mixed clouds are $p\bar q$, type $+$, and $\bar pq$, type $-$. Conjugation of the whole integral turns $+$ into $-$ on both electrons and leaves type 0 as it is. The patterns collect as follows.

- $(pq|rs)$: both clouds of type 0, $2\times2=4$ patterns.
- $(pq|r\bar s)$: one cloud of type 0 and one mixed. There are two forms of type 0, two mixed forms and two orders, giving 8 patterns.
- $(p\bar q|r\bar s)$: types $++$ and $--$, joined by conjugation, 2 patterns.
- $(p\bar q|\bar rs)$: types $+-$ and $-+$, joined by particle exchange, 2 patterns.

This makes four classes.

Q: You have shown that these relations leave at most four. Perhaps another relation joins two of them.

A: A generic example settles that, because a relation valid for all spinors must hold there too. The kernel may also be replaced. Build the spinors from narrow, non-overlapping spherical lumps at a set of points, with arbitrary four-component amplitudes. The Coulomb kernel then becomes a matrix with off-diagonal elements $1/|\mathbf x_k-\mathbf x_l|$ and diagonal elements fixed by the widths. As positions and widths vary, these matrices span all real symmetric matrices. A relation between integrals is linear in the kernel, so it must hold for any real symmetric matrix. I took four Kramers pairs with random complex components on 40 points and a random real symmetric matrix in place of $1/r_{12}$. For each pattern the magnitudes of all integrals were sorted. Patterns in one class must give the same sorted list. The 16 lists fell into four groups, of 8, 4, 2 and 2 patterns.

With the Gaunt term added, $(pq|rs)$ and $(pq|\bar r\bar s)$ are no longer joined, since that needed reversal of one electron. The class of four splits into two classes of two. The class of eight stays whole: total reversal takes $(pq|r\bar s)$ to $(\bar p\bar q|\bar rs)$, conjugation takes these two to $(pq|\bar rs)$ and $(\bar p\bar q|r\bar s)$, and particle exchange doubles the resulting four patterns. The same numerical sorting gave five groups, of 8, 2, 2, 2 and 2.

Q: So MP2 with the Coulomb interaction needs four classes.

A: Not if it works with its usual list. MP2 needs $(ai|bj)$, with $a,b$ virtual and $i,j$ occupied, and a relation is useful only if it stays in that list. Reversal of electron 1 gives $(\bar a\bar i|bj)=(ia|bj)$, where the virtual index has moved to the second place. That integral belongs to another list.

Two operations remain: particle exchange, and total reversal, which gives $(\bar a\bar i|\bar b\bar j)=(ai|bj)^*$ and its analogues. With the identity and their product they form a group of four operations on the 16 patterns. The number of classes is the average number of patterns left fixed by an operation:

- The identity fixes 16.
- Exchange fixes the 4 patterns whose two clouds carry the same bars.
- Total reversal flips all bars and fixes none.
- The product fixes the 4 patterns in which the second cloud has the opposite bars to the first.

$$\frac{16+4+0+4}{4}=6 .$$

Representatives are

$$(ai|bj),\quad(ai|\bar b\bar j),\quad(a\bar i|b\bar j),\quad(a\bar i|\bar bj),\quad(ai|b\bar j),\quad(ai|\bar bj).$$

The first four stand for two patterns each, the last two for four each. Sorting magnitudes in the random model, with two occupied and two virtual pairs, again gave these sizes. Since one-electron reversal was not used, the count remains six with the Gaunt term.

Q: Six lists out of 16 sounds like a saving by a factor $16/6$. Is it?

A: No. Some relations act inside a list, and particle exchange would save numbers even without time reversal. It is safer to count real numbers. Let $N=n_vn_o$ be the number of virtual–occupied combinations of pairs. Time reversal gives

$$\Omega_{\bar a\bar i}=\Omega_{ai}^*,\qquad \Omega_{\bar ai}=-\Omega_{\bar ia}=-\Omega_{a\bar i}^* .$$

The $4N$ complex clouds are thus made from $2N$ complex ones, that is, from $4N$ real functions. Their Coulomb integrals form a real symmetric matrix with

$$\frac{4N(4N+1)}2=8N^2+2N$$

independent elements. The six lists give the same total. As $N\times N$ matrices, $(ai|bj)$ and $(a\bar i|b\bar j)$ are complex symmetric, with $N(N+1)$ real numbers each. The lists $(ai|\bar b\bar j)$ and $(a\bar i|\bar bj)$ pair a cloud with the conjugate of a cloud, up to a sign, so they are Hermitian, with $N^2$ each. The last two are general complex matrices, with $2N^2$ each. Altogether,

$$2N(N+1)+2N^2+4N^2=8N^2+2N .$$

Without time reversal the $4N$ clouds are independent complex functions. Their integrals form a complex symmetric matrix, with $4N(4N+1)/2$ complex numbers. Time reversal therefore saves a factor of two here.

Q: And for the general integral list?

A: For $n$ pairs, the clouds $\Omega_{pq}$ form a Hermitian matrix, which holds $n^2$ real functions. The clouds $\Omega_{p\bar q}$ form an antisymmetric complex matrix, which holds $n(n-1)$. This makes $M=n(2n-1)$ real functions and $M(M+1)/2$ real integrals. Without time reversal, the Hermitian matrix of $2n$ spinors holds $M=4n^2$. For large $n$ the ratio of $M$ values tends to $1/2$, so the integral count falls by a factor of four.

For $n=2$ the formulas give $M=6$ and 21 numbers, against $M=16$ and 136. A numerical rank calculation, with fixed random spinors and 300 random kernels, also gave 21 and 136. For the MP2 list with one virtual and two occupied pairs it gave 36 and 72, as the formulas do for $N=2$. Special spinors can have fewer independent clouds, so the formulas are generic counts and upper bounds.

Q: MP2 does not use bare integrals but antisymmetrized ones. Does that change the count again?

A: Yes. Let capital letters run over all individual spinors. In the no-pair approximation, where virtual spinors are taken from the positive-energy solutions,

$$E_2=\frac14\sum_{ABIJ}\frac{|\langle AB\|IJ\rangle|^2}{\varepsilon_I+\varepsilon_J-\varepsilon_A-\varepsilon_B},\qquad \langle AB\|IJ\rangle=(AI|BJ)-(AJ|BI).$$

Exchange of $A$ and $B$, or of $I$ and $J$, changes the sign alone. A pattern is therefore characterized by the number of barred virtuals $m_v$ and the number of barred occupieds $m_o$, each 0, 1 or 2. That gives nine labels. Total reversal maps $(m_v,m_o)$ to $(2-m_v,2-m_o)$. It leaves $(1,1)$ alone and joins the other eight in four couples, so there are five classes.

Q: How do they enter the energy? I want the weights, not just the count.

A: Partners have equal energies, so all patterns share the denominator $D=\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b$. Each weight is $1/4$ times the number of patterns in the class:

- $(0,0)$ and $(2,2)$: $1+1$ patterns, weight $1/2$.
- $(0,2)$ and $(2,0)$: $1+1$ patterns, weight $1/2$.
- $(1,1)$: $2\times2$ patterns, weight 1.
- $(0,1)$ and $(2,1)$: $2+2$ patterns, weight 1.
- $(1,0)$ and $(1,2)$: $2+2$ patterns, weight 1.

Patterns within a class contribute equally once $a,b$ and $i,j$ are summed over all pair labels. For example, $\langle\bar ab\|i\bar j\rangle=-\langle b\bar a\|i\bar j\rangle$, which becomes the representative after the names $a$ and $b$ are exchanged. Thus

$$E_2=\sum_{abij}\frac{\frac12|X_1|^2+\frac12|X_2|^2+|X_3|^2+|X_4|^2+|X_5|^2}{D},$$

$$\begin{aligned}
X_1&=\langle ab\|ij\rangle=(ai|bj)-(aj|bi),\\
X_2&=\langle ab\|\bar i\bar j\rangle=(a\bar i|b\bar j)-(a\bar j|b\bar i),\\
X_3&=\langle a\bar b\|i\bar j\rangle=(ai|\bar b\bar j)-(a\bar j|\bar bi),\\
X_4&=\langle ab\|i\bar j\rangle=(ai|b\bar j)-(bi|a\bar j),\\
X_5&=\langle a\bar b\|ij\rangle=(ai|\bar bj)-(aj|\bar bi).
\end{aligned}$$

In $X_4$ the second term was $(a\bar j|bi)$ before particle exchange. The five quantities use all six lists, because $X_3$ combines two of them.

Q: If this is right, ordinary closed-shell MP2 must come out when spin–orbit coupling disappears.

A: Take the nonrelativistic limit with real orbitals $f_p$ and choose $\phi_p$ as spin up. Then $K$ turns $(f_p,0)$ into $(0,f_p)$, so $\bar p$ is the same orbital with spin down. Every mixed cloud vanishes, and with it $X_2$, $X_4$ and $X_5$. Let $g=(ai|bj)$ and $g'=(aj|bi)$ be the real spatial integrals. Then $X_1=g-g'$ and $X_3=g$, so

$$E_2=\sum_{abij}\frac{\frac12(g-g')^2+g^2}{D}
=\sum_{abij}\frac{\frac32g^2+\frac12g'^2-gg'}{D}.$$

Exchanging the names $i$ and $j$ turns $g'^2$ into $g^2$ and leaves $D$ unchanged. The result is

$$E_2=\sum_{abij}\frac{g(2g-g')}{D},$$

the usual expression.

Q: I have seen codes that discard all integrals with an odd number of bars. Your classes keep them.

A: They can be discarded when spatial symmetry allows it. Suppose a mirror plane or twofold axis has an operator $R$ that commutes with $K$ and has eigenvalues $\pm i$ on spinors. If $R\phi_p=-i\phi_p$, then

$$R\phi_{\bar p}=KR\phi_p=K(-i\phi_p)=+i\phi_{\bar p},$$

because $K$ conjugates the number. Choose every unbarred spinor with eigenvalue $-i$. A cloud $pq$ then gets the factor $(-i)^*(-i)=1$, and a cloud $p\bar q$ gets $(-i)^*(i)=-1$. An odd number of bars means one even and one odd cloud. Since $1/r_{12}$ is invariant, the integral equals its own negative and vanishes. The counts become 3 for general Coulomb integrals, 4 for the MP2 list, and 3 for antisymmetrized integrals, where $X_4$ and $X_5$ drop out.

The choice of partners matters. For a mirror plane perpendicular to $z$, spin up has eigenvalue $-i$ if its orbital is even under reflection. If the orbital is odd, spin down has that eigenvalue. Once spin–orbit coupling is present, calling every mainly spin-up spinor unbarred spoils the rule, because the unbarred set then holds both eigenvalues. Without spin–orbit coupling that choice makes all mixed clouds vanish anyway.

For planar H$_2$S, treated at the level described below with S–H distances of 1.3 Å and a right angle, partners sorted by the mirror gave a largest odd-bar MP2 integral of $1.7\times10^{-11}$ hartree, which is numerical noise. In each even-bar pattern the largest integral was at least 0.033 hartree. This size is not a spin–orbit effect: with partners sorted by the mirror, a mixed cloud between an even and an odd orbital joins two functions of the same spin.

Q: Give me a molecule where no such symmetry helps.

A: Take HSOH with S at the origin, O at $(0,0,1.7)$, and H atoms at $(1.3,0,0)$ and $(0,1.0,1.7)$, all in Å. This chosen geometry has no symmetry operation except the identity, so it has neither a mirror plane nor a twofold axis. The reference is four-component Dirac–Hartree–Fock with the full Coulomb interaction, including integrals among small components alone. The basis is STO-3G, with small-component functions generated by restricted kinetic balance. All electrons are correlated. Gaunt and retardation terms, quantum-electrodynamic corrections and higher correlation are left out. STO-3G is a minimal basis whose functions are fits to Slater functions. It is far too small for quantitative correlation energies: the nonrelativistic all-electron MP2 energy of this molecule goes from $-67$ millihartree in STO-3G to $-188$ in 6-31G and $-339$ in cc-pVDZ. The numbers are illustrations rather than predictions.

There are 13 occupied and 3 virtual pairs, so $N=39$. The MP2 list holds $2N(4N+1)=78\times157=12\,246$ real numbers, against 24 492 without time reversal. Within each pair I chose as unbarred the spinor with the largest large-component spin along the S–O axis. The contributions to $E_2$, in millihartree, are

- $X_1$: $-5.5756$
- $X_2$: $-0.0089$
- $X_3$: $-61.7237$
- $X_4$: $-0.0785$
- $X_5$: $-0.1407$

They add to $-67.5274$ millihartree, or $-177.3$ kJ/mol. The direct sum over individual spinors, without adapted partners, gives the same value to the digits shown.

Q: Then $X_2$, $X_4$ and $X_5$ together are the spin–orbit part of the correlation energy?

A: No. They add to $-0.2281$ millihartree, 0.34% of $E_2$, but that share depends on the choice of partners. Another valid choice is

$$\phi_p'=\cos\theta_p\,\phi_p+e^{i\eta_p}\sin\theta_p\,\phi_{\bar p},\qquad
K\phi_p'=\cos\theta_p\,\phi_{\bar p}-e^{-i\eta_p}\sin\theta_p\,\phi_p .$$

This is a unitary rotation inside a degenerate pair. For fixed pair labels $D$ is constant, and the sum of squared magnitudes over all bars is unchanged by unitary rotations. So $E_2$ is invariant, while its division among the classes is not. With random angles and phases the same three terms became $-1.183$, $-6.085$ and $-7.872$ millihartree, 22% of an unchanged total.

Q: What, then, can be called a relativistic effect in these numbers?

A: The change of the total. Nonrelativistic MP2 in the same basis gives $-67.4111$ millihartree, so the four-component value is lower by 0.1163 millihartree. This shift is almost wholly scalar. A spin-free four-component calculation, without the integrals among small components alone, gives 0.1160 of the 0.1163 millihartree. For a closed shell, spin–orbit coupling does not contribute in first order. The shift is also not converged in size or sign: the spin-free value is $+0.047$ millihartree in 6-31G and $-0.051$ in 6-31G*, and a scalar one-electron X2C estimate in uncontracted cc-pVDZ is about $-2.4$. Repeating the calculation with the speed of light ten times larger reduces the shift to 0.00118 millihartree. The ratio is about 99, close to the 100 expected of a leading correction proportional to $c^{-2}$.
